# Combining Two In-Plane Magnetic Anisotropies into One Easy Axis

## The problem

A thin elliptical magnetic element stores a bit in the direction of its in-plane magnetisation. Its shape favours the long axis, called axis 1. A second anisotropy, induced during growth, favours axis 2, which makes an angle \(\delta\) with axis 1. Take the magnetisation to be uniform and to lie in the film plane at angle \(\phi\) from axis 1. To second order in the direction cosines of the magnetisation, the energy per volume is

\[
E(\phi)=K_1\sin^2\phi+K_2\sin^2(\phi-\delta),\qquad K_1,K_2>0 .
\]

Each term is lowest along its own easy axis, in either sense, and costs \(K_1\) or \(K_2\) at right angles to it.

Find the single easy axis and the single strength that replace the two terms. Decide when the two anisotropies cancel completely. Then evaluate the result for

\[
K_1=4.0\times10^{-5},\quad K_2=1.5\times10^{-5}\ \text{eV/nm}^3,\quad \delta=60^\circ,
\]

in an element 150 nm long, 100 nm wide and 3 nm thick at 300 K. The algebra may be read in atomic units, with energy densities in hartree per cubic bohr. It contains no constants that depend on this choice.

## A tempting solution

Each anisotropy pulls the magnetisation towards an axis, so draw an arrow of length \(K_1\) along axis 1 and an arrow of length \(K_2\) along axis 2. The length of their sum is taken as the combined strength:

\[
K_{\text{arrow}}=\sqrt{K_1^2+K_2^2+2K_1K_2\cos\delta}
=4.92\times10^{-5}\ \text{eV/nm}^3 .
\]

For the direction, let each axis pull in proportion to its strength and average the angles:

\[
\psi_{\text{mean}}=\frac{K_1\cdot 0+K_2\,\delta}{K_1+K_2}
=\frac{1.5}{5.5}\times60^\circ=16.4^\circ .
\]

Both answers look reasonable. The strength lies below \(K_1+K_2\), and the axis lies between the two originals, nearer the stronger.

## Where it fails

Apply the arrow rule to two equal anisotropies at right angles. It predicts a strength \(\sqrt2\,K_1\). The energy itself says otherwise:

\[
K_1\sin^2\phi+K_1\sin^2(\phi-90^\circ)
=K_1\sin^2\phi+K_1\cos^2\phi=K_1 .
\]

No direction is preferred at all.

The fault is that an easy axis has no arrowhead. Replacing \(\delta\) by \(\delta+180^\circ\) leaves \(\sin^2(\phi-\delta)\) unchanged, but it reverses the second arrow and changes the sign of \(\cos\delta\) in \(K_{\text{arrow}}\). One physical system thus receives two different strengths. A correct rule must depend on \(\delta\) through a quantity that repeats every \(180^\circ\).

Choosing the other arrowhead is no cure. For the given numbers the reversed arrow does give a strength of \(3.5\times10^{-5}\) eV/nm³, which will turn out to be the right value. This happens because \(\cos(\delta+180^\circ)=\cos2\delta\) when \(\delta=60^\circ\). The summed arrow then points to \(-21.8^\circ\), outside the acute angle between the axes, where both terms would pull the magnetisation back.

The averaged angle has a different fault. It assumes a torque proportional to the angular distance from each axis. The actual torque from the first term has magnitude \(K_1|\sin2\phi|\). It grows up to \(45^\circ\), then falls, and vanishes at \(90^\circ\). For clearly unequal strengths, as here, the average can therefore be trusted only for nearly parallel axes. For equal strengths it gives \(\delta/2\), which is right by symmetry for any \(\delta<90^\circ\).

## The right solution

**Reduce the squares.** The identity \(\sin^2x=\tfrac12(1-\cos2x)\), applied to both terms, gives

\[
E=\frac{K_1+K_2}{2}-\frac12\left[K_1\cos2\phi+K_2\cos(2\phi-2\delta)\right].
\]

Only the bracket depends on direction. Everything in it involves doubled angles, so it repeats every \(180^\circ\), as an axis requires.

**Collect the two harmonics.** Expand the second cosine:

\[
\cos(2\phi-2\delta)=\cos2\phi\cos2\delta+\sin2\phi\sin2\delta .
\]

The bracket becomes \(C\cos2\phi+S\sin2\phi\), with

\[
C=K_1+K_2\cos2\delta,\qquad S=K_2\sin2\delta .
\]

**Write them as one cosine.** Any point \((C,S)\) of a plane has a length \(K\ge0\) and, unless it is the origin, a polar angle, which we call \(2\psi\):

\[
C=K\cos2\psi,\qquad S=K\sin2\psi .
\]

Then \(C\cos2\phi+S\sin2\phi=K\cos(2\phi-2\psi)\). Using \(\cos2x=1-2\sin^2x\) to return to a square,

\[
E=\frac{K_1+K_2}{2}-\frac K2\cos2(\phi-\psi)
=K\sin^2(\phi-\psi)+\frac{K_1+K_2-K}{2}.
\]

This is one uniaxial anisotropy plus a constant. Its strength follows from

\[
\begin{aligned}
K^2&=C^2+S^2\\
&=K_1^2+2K_1K_2\cos2\delta+K_2^2(\cos^22\delta+\sin^22\delta),
\end{aligned}
\]

so that

\[
\boxed{K=\sqrt{K_1^2+K_2^2+2K_1K_2\cos2\delta}}
\]

\[
\boxed{2\psi=\operatorname{atan2}\left(K_2\sin2\delta,\;K_1+K_2\cos2\delta\right)}
\]

Here \(\operatorname{atan2}(S,C)\) is the polar angle of the point \((C,S)\), with the quadrant fixed by both signs. The ordinary arctangent of \(S/C\) cannot tell \((C,S)\) from \((-C,-S)\). When \(C<0\) it gives \(2\psi\) wrong by \(180^\circ\), hence \(\psi\) wrong by \(90^\circ\), and returns the hard axis instead of the easy one.

Arrows may therefore be added after all, provided that they are drawn at the doubled angles \(0\) and \(2\delta\). Reversing an axis turns its arrow by \(360^\circ\) and changes nothing. At the end the angle of the sum must be halved.

**Check the direction by torque.** At an energy minimum the derivative vanishes:

\[
\frac{dE}{d\phi}=K_1\sin2\phi+K_2\sin2(\phi-\delta)=0 .
\]

Setting \(\phi=\psi\) gives

\[
K_1\sin2\psi=K_2\sin2(\delta-\psi).
\]

For \(0<\delta<90^\circ\) the doubled arrows are less than \(180^\circ\) apart, so their sum lies between them and \(0<\psi<\delta\). Suppose \(K_1>K_2\). The torque balance then requires \(\sin a<\sin b\), where \(a=2\psi\) and \(b=2(\delta-\psi)\). Since

\[
\sin a-\sin b=2\cos\frac{a+b}{2}\,\sin\frac{a-b}{2}
\]

and \((a+b)/2=\delta<90^\circ\), the cosine is positive and \(a<b\). The easy axis is nearer the stronger anisotropy.

**Nearly parallel axes.** For small \(\delta\) in radians, \(C\approx K_1+K_2\) and \(S\approx2K_2\delta\), so \(\psi\approx K_2\delta/(K_1+K_2)\). This is the averaged angle of the tempting solution, now with its condition. For the strength, \(\cos2\delta=1-2\sin^2\delta\) gives

\[
K^2=(K_1+K_2)^2-4K_1K_2\sin^2\delta,
\]

\[
K\approx K_1+K_2-\frac{2K_1K_2}{K_1+K_2}\,\delta^2 .
\]

The arrow rule has \(\delta/2\) in place of \(\delta\) here, so for small angles it underestimates the loss of strength by a factor of four.

## Complete cancellation

Use \(1+\cos2\delta=2\cos^2\delta\) to rewrite the strength as

\[
\begin{aligned}
K^2&=(K_1-K_2)^2+2K_1K_2(1+\cos2\delta)\\
&=(K_1-K_2)^2+4K_1K_2\cos^2\delta .
\end{aligned}
\]

Neither term can be negative. With \(K_1,K_2>0\), the sum vanishes if and only if \(K_1=K_2\) and \(\delta=90^\circ\). The doubled arrows are then equal and opposite. No easy axis remains, and \(\psi\) is undefined. The energy has not vanished: it equals \(K_1\) in every in-plane direction.

If the axes are perpendicular but unequal, \(K=|K_1-K_2|\) and the easy axis is that of the stronger term.

If the strengths are equal but the axes are not perpendicular, \(K=2K_1|\cos\delta|\). The direction follows from

\[
(C,S)=2K_1\cos\delta\,(\cos\delta,\sin\delta).
\]

For \(\delta<90^\circ\) the prefactor is positive and \(\psi=\delta/2\). For \(90^\circ<\delta<180^\circ\) it is negative, which turns the arrow by \(180^\circ\), so \(\psi=\delta/2-90^\circ\). At \(\delta=89^\circ\) the easy axis is at \(44.5^\circ\), and at \(91^\circ\) it is at \(-44.5^\circ\). In the limit of approach from both sides the jump is \(90^\circ\). The energy curve nevertheless changes smoothly, because its amplitude \(K\) passes through zero where the axis jumps.

## The numbers

With \(\cos120^\circ=-0.5\) and \(\sin120^\circ=0.866\), in units of \(10^{-5}\) eV/nm³,

\[
C=4.0-0.75=3.25,\qquad S=1.5\times0.866=1.299,
\]

\[
K=\sqrt{3.25^2+1.299^2}=3.50 .
\]

The equivalent strength is \(3.5\times10^{-5}\) eV/nm³, or about \(5.6\times10^3\) J/m³. Both components are positive, so \(2\psi=21.8^\circ\) and

\[
\psi=10.9^\circ .
\]

A direct numerical search for the extrema of the original two-term energy gives the same strength and angle. Relative to the correct strength, the arrow rule was too high by about 41 %. The averaged angle was too large by 5.5°.

The second anisotropy has weakened the first, although its axis is only \(60^\circ\) away. On the doubled-angle diagram the arrows are \(120^\circ\) apart, and the second has a component opposed to the first. An opposed component alone is not enough. Since \(K^2-K_1^2=K_2(K_2+2K_1\cos2\delta)\), the strength falls below \(K_1\) only when \(\cos2\delta<-K_2/(2K_1)\). For these strengths and \(\delta\le90^\circ\) this means \(\delta>50.4^\circ\).

With \(K_1\) and \(K_2\) held fixed, the dependence on \(\delta\) is:

| \(\delta\) | \(K\) (\(10^{-5}\) eV/nm³) | \(\psi\) |
|---|---|---|
| 0° | 5.50 | 0° |
| 30° | 4.92 | 7.65° |
| 60° | 3.50 | 10.9° |
| 90° | 2.50 | 0° |

The strength falls steadily, but the axis turns away and comes back. As \(\delta\) varies, the tip of the summed arrow moves on a circle of radius \(K_2\) centred at \((K_1,0)\). For \(K_2<K_1\) its polar angle is greatest where the line from the origin touches the circle, so \(\sin2\psi_{\max}=K_2/K_1=0.375\) and \(\psi_{\max}=11.0^\circ\). The example lies close to this maximum.

**The barrier.** The volume is \(V=\tfrac{\pi}{4}(150)(100)(3)=35343\) nm³. Uniform in-plane reversal must pass the hard direction, at a cost of

\[
KV=(3.5\times10^{-5})(35343)=1.24\ \text{eV}.
\]

At 300 K, \(k_BT=0.02585\) eV, so \(KV/k_BT=47.8\). Shape alone would give 54.7. If thermal reversal follows an Arrhenius law with an unchanged prefactor, the exponent falls by \((K_1-K)V/k_BT=6.8\), which raises the reversal rate by a factor of about 900.

**How precise must cancellation be?** Set \(K_2=K_1\), so that \(K_1V=1.41\) eV, and let the axes miss perpendicularity by \(\varepsilon\). Then \(K=2K_1\sin\varepsilon\), and the barrier reaches \(k_BT\) when

\[
\sin\varepsilon=\frac{k_BT}{2K_1V},\qquad \varepsilon=0.52^\circ .
\]

For exactly perpendicular axes, a strength mismatch \(K_1-K_2=xK_1\) gives the same barrier at \(x=k_BT/(K_1V)=1.8\,\%\). These are separate limits. When both errors are present, their contributions to \(K\) add in quadrature as long as the mismatch is small, since \(K^2=K_1^2\left[x^2+4(1-x)\sin^2\varepsilon\right]\).

## What the model leaves out

**Thermal motion.** Near the easy axis a deviation \(\theta\) costs \(KV\theta^2\). The Boltzmann factor \(\exp(-KV\theta^2/k_BT)\) is a Gaussian with

\[
\theta_{\text{rms}}=\sqrt{\frac{k_BT}{2KV}}=5.9^\circ .
\]

The average with the full \(\sin^2\theta\) energy in one well also rounds to \(5.9^\circ\). At any instant the magnetisation may be several degrees from \(\psi\), which for uniform rotation is its mean direction within the well. If the magnetisation is allowed to bend in the real stray field of the element, its mean easy direction lies about \(2^\circ\) further towards axis 2 and the spread is about 6 % larger.

**Leaving the plane.** Let an easy-plane term \(K_p m_z^2\) act on the component \(m_z\) of the unit magnetisation along the film normal, with \(K_p=2.0\times10^{-3}\) eV/nm³. At the normal both in-plane terms take their full values, so the energy density is \(K_p+K_1+K_2\). Subtracting the minimum \((K_1+K_2-K)/2\) gives the barrier over the normal:

\[
\left[K_p+\frac{K_1+K_2+K}{2}\right]V=72\ \text{eV}.
\]

The normal is an energy maximum, not a saddle, and the in-plane path is far cheaper. The \(K_p\) used is a round value. The shape of this element, at the magnetisation that gives \(K_1\), would give about \(1.75\times10^{-3}\) eV/nm³ and 63 eV, with the same conclusion.

**A fourth-order term.** Add \(\tfrac14K_4\sin^22\phi\), with \(K_4=1.0\times10^{-6}\) eV/nm³. Its derivative is \(\tfrac12K_4\sin4\phi\). For a small shift \(\eta\) of the minimum, the uniaxial term contributes \(K\sin2\eta\approx2K\eta\), so to first order in \(K_4/K\)

\[
\eta=-\frac{K_4\sin4\psi}{4K}=-0.28^\circ .
\]

This is a small correction here, but it matters at cancellation, where the fourth-order term alone remains. It leaves barriers of \(K_4V/4=0.0088\) eV, about a third of \(k_BT\). "Complete" cancellation refers to the second-order anisotropy.

**Non-uniform reversal.** Exchange adds \(A|\nabla\phi|^2\) to the energy density, with \(A=0.10\) eV/nm. Let the magnetisation deviate by a small angle \(u\) from the hard direction. The uniaxial energy is \(K\cos^2u\approx K-Ku^2\), and the energy change is

\[
\int\left(A|\nabla u|^2-Ku^2\right)dV=(A\mu-K)\int u^2\,dV
\]

for a pattern obeying \(-\nabla^2u=\mu u\) with zero slope at the edges. Uniform rotation has \(\mu=0\) and lowers the energy: it is the reversal itself. In a strip of length \(L\) the softest bending pattern is \(u\propto\cos(\pi x/L)\), with \(\mu=\pi^2/L^2\). Bending costs energy if

\[
L<\pi\sqrt{A/K}=168\ \text{nm}.
\]

The element is 150 nm long. For its actual elliptical outline the numerical value is \(A\mu=1.8K\). In this model, which treats the shape term as a local anisotropy, the uniform hard state is therefore a saddle, unstable only towards uniform rotation. The real demagnetising field of a flat ellipse is not uniform, so the actual saddle state is bent, by about \(4\) to \(5^\circ\) rms for these parameters, and the barrier is about 2 % below \(KV\). This local argument does not exclude a separate, strongly non-uniform path, and it omits the change of stray field during bending.

**Comparison with a real layer.** The parameters are round values of the order met in free layers magnetised in the plane, but the shape strength is low for CoFeB. It equals \(\tfrac12\mu_0M_s^2(N_y-N_x)\), and for this outline the in-plane demagnetising factors differ by about 0.020. The value \(K_1=4.0\times10^{-5}\) eV/nm³ therefore corresponds to \(M_s\approx0.7\) MA/m. With \(M_s=1.1\) MA/m, more typical of CoFeB, \(K_1\approx9.6\times10^{-5}\) and \(K\approx8.9\times10^{-5}\) eV/nm³. This exceeds the bending cost \(A\mu=6.2\times10^{-5}\) eV/nm³, so such an element would not reverse uniformly and its barrier would lie below \(KV\). The growth-induced strength depends on deposition and annealing, and the \(60^\circ\) angle was chosen for the exercise. Real elements break the assumption of fixed, uniform strengths: thickness and edge shape vary, and both anisotropies change with temperature. The effect of a change in \(K_1\) alone follows from \(\partial K/\partial K_1=C/K=0.93\). A 10 % change in \(K_1\), with \(K_2\), \(\delta\) and \(V\) fixed, changes \(KV\) by about 0.13 eV, or \(5k_BT\). That is comparable with the whole reduction caused by the second anisotropy, so the 47.8 is a model value and not a prediction for a particular device. A 10 % increase in thickness does more, because it raises \(V\) by 10 % as well as \(K_1\) by about 7.5 %, and \(KV\) then grows by about 0.23 eV, or \(9k_BT\). The numerical output below lists the inputs and results.

## Computed values

```
INPUTS (round, rough CoFeB-like values)
K1 (shape) = 4.00e-05 eV/nm^3
K2 (growth-induced) = 1.50e-05 eV/nm^3
delta = 60.0 deg
length, width, thickness = 150, 100, 3 nm
temperature = 300 K
easy-plane density = 2.00e-03 eV/nm^3
exchange stiffness A = 0.10 eV/nm
fourth-order K4 = 1.00e-06 eV/nm^3
EQUIVALENT ANISOTROPY
C = K1 + K2 cos 2delta = 3.250e-05 eV/nm^3
S = K2 sin 2delta = 1.299e-05 eV/nm^3
K = 3.500e-05 eV/nm^3
K converted = 5608 J/m^3
2 psi = 21.79 deg
psi from axis 1 = 10.89 deg
constant (K1+K2-K)/2 = 1.000e-05 eV/nm^3
numerical barrier density = 3.500e-05 eV/nm^3
numerical easy angle = 10.89 deg
wrong K, vectors at delta = 4.924e-05 eV/nm^3
wrong psi, weighted mean angle = 16.36 deg
volume = 35343 nm^3
barrier K V = 1.237 eV
kT = 0.02585 eV
K V / kT = 47.8
K1 V / kT, shape alone = 54.7
SWEEP OF delta, same K1 and K2
delta  0 deg: K = 5.500e-05 eV/nm^3, psi = 0.00 deg
delta 30 deg: K = 4.924e-05 eV/nm^3, psi = 7.65 deg
delta 60 deg: K = 3.500e-05 eV/nm^3, psi = 10.89 deg
delta 90 deg: K = 2.500e-05 eV/nm^3, psi = 0.00 deg
CANCELLATION, K2 set equal to K1
constant energy at 90 deg = 4.00e-05 eV/nm^3
easy angle at delta 89 deg = 44.50 deg
easy angle at delta 91 deg = -44.50 deg
K at delta 89 deg = 1.396e-06 eV/nm^3
misalignment giving barrier kT = 0.524 deg
strength mismatch giving barrier kT = 1.83 %
NEGLECTED EFFECTS
thermal rms angle, Boltzmann = 5.92 deg
thermal rms angle, harmonic = 5.86 deg
barrier over the film normal = 72.3 eV
axis shift from K4, numerical = -0.276 deg
axis shift from K4, first order = -0.282 deg
K4 barrier after cancellation = 0.00884 eV
K4 barrier / kT = 0.34
critical strip length = 167.9 nm
ellipse bending cost A mu = 6.18e-05 eV/nm^3
A mu / K = 1.77
```
